# Why does crystal growth peak far above the glass transition when Stokes–Einstein transport is fractional?

**Question.** I am modelling the crystallisation of a Ge₂Sb₂Te₅ memory cell. My growth velocity is

$$u(T)=u_0\,\exp\!\left[-\frac{\xi B}{T-T_0}\right]\left[1-e^{-g(T)}\right],\qquad g(T)=\frac{\Delta H_m}{R}\left(\frac1T-\frac1{T_m}\right),$$

with constant $u_0$ and a fractional Stokes–Einstein exponent $\xi$. In the model, growth is fastest far above the glass transition. What equation fixes the temperature of the maximum, is there one maximum, and does lowering $\xi$ move it up or down?

---

## Answer

There is one maximum between $T_0$ and $T_m$. It obeys

$$\boxed{\;\frac{\xi B}{(T-T_0)^2}=\frac{\Delta H_m}{R\,T^2\left[e^{g(T)}-1\right]}\;}$$

and it moves down in temperature when $\xi$ is lowered. The derivation starts from the premises behind your formula.

### Premises and conventions

1. The crystal grows from a liquid of its own composition, at constant pressure, across a flat and unstrained interface. The interface has the temperature $T$ of the liquid.
2. Growth is limited by the interface. Units attach at rate $k_+$ and detach at rate $k_-$, and each net attachment advances the front by a constant length $\lambda$.
3. The liquid and the crystal have equal heat capacities between $T$ and $T_m$. The enthalpy of melting $\Delta H_m>0$ is then constant. It is counted per mole of attaching units, here atoms.
4. The liquid stays in internal equilibrium, and its viscosity follows the Vogel–Fulcher–Tammann law $\eta=\eta_0\exp[B/(T-T_0)]$ with $B>0$ and $0<T_0<T_m$.
5. The attachment rate is proportional to a diffusivity that scales as $\eta^{-\xi}$, with $0<\xi\le1$. Thus $k_+=k_0(\eta_0/\eta)^{\xi}$ with constant $k_0$.

All temperatures are absolute, and the range considered is $T_0<T<T_m$.

### Step 1: the driving force

Let $\Delta\mu=\mu_{\rm liquid}-\mu_{\rm crystal}$ per mole of atoms. At constant pressure $d\mu/dT=-S$, so $d\Delta\mu/dT=-\Delta S$, where $\Delta S$ is the molar entropy of the liquid minus that of the crystal.

Equal heat capacities make $\Delta S$ constant. The two phases coexist at $T_m$, where $\Delta\mu=0$ and therefore $\Delta S=\Delta H_m/T_m$. Integration from $T$ to $T_m$ gives

$$\Delta\mu(T)=\int_T^{T_m}\frac{\Delta H_m}{T_m}\,dT'=\Delta H_m\left(1-\frac{T}{T_m}\right).$$

Division by $RT$ gives

$$\frac{\Delta\mu}{RT}=\frac{\Delta H_m}{R}\left(\frac1T-\frac1{T_m}\right)=g(T).$$

Below $T_m$ this is positive.

### Step 2: the growth velocity

Detailed balance relates the two rates by $k_-/k_+=e^{-\Delta\mu/RT}=e^{-g}$. Hence

$$u=\lambda(k_+-k_-)=\lambda k_+\left(1-e^{-g}\right).$$

The viscosity law turns premise 5 into

$$k_+=k_0\exp\!\left[-\frac{\xi B}{T-T_0}\right].$$

With $u_0=\lambda k_0$ this is your formula.

### Step 3: the stationary condition

For $T_0<T<T_m$ both factors of $u$ are positive, so $\ln u$ exists and has its maximum where $u$ has:

$$\ln u=\ln u_0-\frac{\xi B}{T-T_0}+\ln\left(1-e^{-g}\right).$$

The transport term has the derivative $+\xi B/(T-T_0)^2$. For the last term, the chain rule gives

$$\frac{d}{dT}\ln(1-e^{-g})=\frac{e^{-g}}{1-e^{-g}}\,\frac{dg}{dT}=\frac{1}{e^{g}-1}\,\frac{dg}{dT},\qquad \frac{dg}{dT}=-\frac{\Delta H_m}{RT^2}.$$

Together,

$$\frac{d\ln u}{dT}=\frac{\xi B}{(T-T_0)^2}-\frac{\Delta H_m}{RT^2(e^g-1)}.$$

Setting this to zero gives the boxed condition. On heating, the first term is the gain from faster transport and the second is the loss of driving force.

### Step 4: there is one root, and it is a maximum

Take the ratio of gain to loss:

$$F(T)=\frac{\xi B R}{\Delta H_m}\,\frac{T^2\,(e^{g}-1)}{(T-T_0)^2}.$$

Then

$$\frac{d\ln u}{dT}=\frac{\Delta H_m}{RT^2(e^g-1)}\,\bigl[F(T)-1\bigr],$$

and the factor in front is positive. The logarithmic derivative of $F$ is

$$\frac{d\ln F}{dT}=\frac2T-\frac2{T-T_0}+\frac{e^g}{e^g-1}\frac{dg}{dT}=-D(T),$$

$$D(T)=\frac{2T_0}{T(T-T_0)}+\frac{\Delta H_m}{RT^2(1-e^{-g})}.$$

Both terms of $D$ are positive, so $F$ falls strictly with temperature. As $T\to T_0$ from above, $F\to\infty$, because $e^g-1$ stays positive and finite while $(T-T_0)^2\to0$. As $T\to T_m$, $g\to0$ and $F\to0$.

Being continuous, $F$ therefore equals 1 at one temperature, $T_{\max}$. Below it $F>1$ and $u$ rises. Above it $F<1$ and $u$ falls. The root is the maximum over the whole interval.

### Step 5: the effect of the exponent

At the maximum $\ln F(T_{\max},\xi)=0$. Since $F$ is proportional to $\xi$, a small change of $\xi$ at fixed $B$, $T_0$, $T_m$ and $\Delta H_m$ obeys

$$d\ln\xi-D(T_{\max})\,dT_{\max}=0,\qquad\text{so}\qquad \frac{dT_{\max}}{d\ln\xi}=\frac{1}{D(T_{\max})}>0.$$

A smaller $\xi$ weakens the temperature dependence of transport. The loss of driving force then balances the gain in mobility at a lower temperature. Fractional transport thus lowers $T_{\max}$ relative to $\xi=1$, so it is not what places the maximum high above the glass transition.

### Step 6: the balance as an energy ratio

Define the apparent activation enthalpy of attachment as the local Arrhenius slope:

$$E(T)=RT^2\,\frac{d\ln k_+}{dT}=\frac{\xi BRT^2}{(T-T_0)^2}.$$

The boxed condition becomes $e^g-1=\Delta H_m/E$. Solving for the thermodynamic factor gives

$$1-e^{-g(T_{\max})}=\frac{\Delta H_m}{\Delta H_m+E(T_{\max})}.$$

This is the net fraction of attachments that survive detachment at the maximum.

### Step 7: when the maximum lies above the glass transition

Define $T_g$ by $\eta(T_g)=10^{d}\eta_0$, where $d$ is a chosen number of decades. Define the fragility by

$$m=\left.\frac{d\log_{10}\eta}{d(T_g/T)}\right|_{T_g}=\frac{B\,T_g}{\ln10\,(T_g-T_0)^2}.$$

The definition of $T_g$ gives $B=d\,\ln10\,(T_g-T_0)$. Inserting this in $m$ gives $m=d\,T_g/(T_g-T_0)$, and hence

$$T_0=T_g\left(1-\frac dm\right),\qquad B=\frac{d^2\ln10}{m}\,T_g .$$

The condition $T_0>0$ requires $m>d$.

At $T_g$ the activation enthalpy is $E(T_g)=\xi\,m\ln10\,RT_g$. By Step 4, $T_{\max}>T_g$ holds when $F(T_g)>1$, which means $E(T_g)\,[e^{g(T_g)}-1]>\Delta H_m$. This is the same as

$$\xi>\xi_g=\frac{\Delta H_m}{m\ln10\,RT_g\left[e^{g(T_g)}-1\right]}.$$

A high fragility and a large driving force at $T_g$ both lower this threshold. Here lies the answer to your "why": if $\xi$ exceeds $\xi_g$, heating from $T_g$ gains more mobility than it loses in driving force, and the maximum lies higher.

### Step 8: what a factor $T$ in the prefactor does

The Stokes–Einstein relation $D_{\rm SE}=k_BT/(6\pi\eta r)$, with particle radius $r$, carries an explicit factor $T$ that constant $u_0$ leaves out. If you keep it by writing $u_0=cT$ with constant $c$, then $\ln u$ gains a term $\ln T$, and the condition reads

$$\frac1T+\frac{\xi B}{(T-T_0)^2}=\frac{\Delta H_m}{RT^2(e^g-1)}.$$

The ratio of gain to loss is now $F+RT(e^g-1)/\Delta H_m$. The added term also falls with temperature, since

$$\frac{d}{dT}\left[T(e^g-1)\right]=e^g\left[1-e^{-g}-\frac{\Delta H_m}{RT}\right]<0,$$

where $1-e^{-g}<g<\Delta H_m/(RT)$ was used. The added term vanishes at $T_m$, so there is again one maximum. It lies above the previous one, because at the old $T_{\max}$ the derivative of $\ln u$ now equals $1/T_{\max}>0$.

### Numerical illustration: a model melt for Ge₂Sb₂Te₅

The following parameters are all assumed. They define a model phase-change melt standing in for Ge₂Sb₂Te₅, and the results belong to that model:

- melting temperature $T_m$ = 900 K and glass transition $T_g$ = 430 K
- enthalpy of melting $\Delta H_m$ = 14 kJ per mole of atoms
- $d$ = 15 decades of viscosity and fragility $m$ = 90
- exponent $\xi$ = 0.7

Step 7 gives $T_0$ = 358.3 K and $B$ = 2475 K.

For the root it helps to use $x=T/T_m$, $x_0=T_0/T_m$, $b=B/T_m$ and $h=\Delta H_m/(RT_m)$. Multiplying the boxed condition by $T_m$ yields

$$\frac{\xi b}{(x-x_0)^2}=\frac{h}{x^2\left[e^{h(1/x-1)}-1\right]}.$$

With $x_0$ = 0.3981, $b$ = 2.750 and $h$ = 1.871, the root is $x$ = 0.8798, or

**$T_{\max}$ = 791.8 K.**

As a check in the original variables, the left side of the boxed condition is 0.009221 K⁻¹ and the right side is 0.009221 K⁻¹. Direct numerical maximisation of $u$ gives the same temperature.

The maximum lies above $\tfrac32T_g$ and is closer to $T_m$ than to $T_g$. The threshold of Step 7 is $\xi_g$ = 0.00281, below the assumed exponent. The apparent activation enthalpy falls from 519 kJ/mol at $T_g$ to 48.1 kJ/mol at $T_{\max}$, where the thermodynamic factor is 0.226. The velocity at $T_{\max}$ exceeds that at $T_g$ by a factor of 1.5 × 10⁸, in which $u_0$ cancels.

Setting $\xi=1$ with the other parameters fixed moves the maximum up to 815.5 K. Near the assumed $\xi$, a relative increase of 1 % in $\xi$ raises $T_{\max}$ by 0.71 K to first order. Keeping the factor $T$ of Step 8 at the assumed $\xi$ puts the maximum at 801.0 K.